# Band offsets from partial alignment of charge-neutrality levels: a numerical check

```python
"""
Band offset of a channel (s, x<0) on an insulator (i, x>0) from partial
alignment of their charge-neutrality levels (CNL).
Result under test:
  offset = chi_s - chi_i + (1-S)*(Phi_i - Phi_s)
  1/S = [C_i*I0(z_s) + C_s*I0(z_i)] / (C_s + C_i)
  z = 2*lam*sqrt(K*g/eps),  C = eps*z*I1(z)/(2*lam),  K = e/eps0 in V nm
chi: electron affinity (eV); Phi: CNL depth below vacuum (eV);
g: charge response at the interface (1/(eV nm^3)), decaying as exp(-|x|/lam);
lam: decay length (nm); eps: relative permittivity; I0, I1: Bessel functions.
The independent road is a finite-volume solution of Poisson's equation.
"""
from collections import namedtuple
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.linalg import solve_banded
from scipy.optimize import brentq
from scipy.special import i0, i1

K = const.e / const.epsilon_0 * 1e9
PER_CM2 = 1e14                      # 1/nm^2 expressed in 1/cm^2
Side = namedtuple("Side", "g lam eps")


def strength(side):
    return 2 * side.lam * np.sqrt(K * side.g / side.eps)


def stiffness(side):
    z = strength(side)
    return side.eps * z * i1(z) / (2 * side.lam)


def slope_formula(s, i):
    cs, ci = stiffness(s), stiffness(i)
    return (cs + ci) / (ci * i0(strength(s)) + cs * i0(strength(i)))


def side_from_strength(z, lam, eps):
    return Side(z**2 * eps / (4 * lam**2 * K), lam, eps)


def side_from_metal_slope(slope, lam, eps):
    z = brentq(lambda t: i0(t) - 1 / slope, 1e-8, 30)
    return side_from_strength(z, lam, eps)


def poisson(s, i, mismatch, flux=0.0, n=4000, span=25):
    """Finite volumes for the electron potential energy w (eV).
    The CNL displacement is w in s and w + mismatch in i.
    flux = eps*dw/dx imposed at both outer ends (V/nm).
    Returns the change of w across the layer, with any outer linear
    slopes extrapolated to x=0, and the electrons/nm^2 gained by i."""
    hs, hi = span * s.lam / n, span * i.lam / n
    ys, yi = hs * np.arange(n + 1), hi * np.arange(n + 1)
    qs = K * s.g * np.exp(-ys / s.lam) * hs
    qi = K * i.g * np.exp(-yi / i.lam) * hi
    for q in (qs, qi):
        q[0] /= 2
        q[-1] /= 2
    q_s = np.concatenate([qs[::-1], np.zeros(n)])
    q_i = np.concatenate([np.zeros(n), qi])
    link = np.concatenate([np.full(n, s.eps / hs), np.full(n, i.eps / hi)])
    diag = q_s + q_i
    diag[:-1] += link
    diag[1:] += link
    rhs = -q_i * mismatch
    rhs[0] -= flux
    rhs[-1] += flux
    band = np.zeros((3, 2 * n + 1))
    band[0, 1:] = -link
    band[1] = diag
    band[2, :-1] = -link
    w = solve_banded((1, 1), band, rhs)
    right = w[-1] - flux * yi[-1] / i.eps
    left = w[0] + flux * ys[-1] / s.eps
    electrons = -np.sum(q_i * (w + mismatch)) / K
    return right - left, electrons


def slope_numeric(s, i):
    return 1 + poisson(s, i, 1.0)[0]


# Bessel solution against direct integration from the flat far region
for side in (Side(0.8, 0.1, 2.2), Side(5.0, 0.2, 3.8), Side(9.0, 0.3, 6.0)):
    k = K * side.g / side.eps
    run = solve_ivp(lambda y, u: [u[1], k * np.exp(-y / side.lam) * u[0]],
                    (30 * side.lam, 0), [1.0, 0.0], rtol=1e-10, atol=1e-12)
    assert abs(run.y[0, -1] / i0(strength(side)) - 1) < 1e-6
    assert abs(-side.eps * run.y[1, -1] / stiffness(side) - 1) < 1e-6

# S and its bounds for unlike pairs, from the Poisson solution
rng = np.random.default_rng(4)
worst = 0.0
for _ in range(12):
    s, i = [side_from_strength(rng.uniform(0.3, 4), rng.uniform(0.08, 0.4),
                               rng.uniform(2, 12)) for _ in range(2)]
    found = slope_numeric(s, i)
    worst = max(worst, abs(found / slope_formula(s, i) - 1))
    metal = sorted([1 / i0(strength(s)), 1 / i0(strength(i))])
    assert metal[0] * (1 - 1e-4) < found < metal[1] * (1 + 1e-4)
assert worst < 1e-4

# Limits: no response, both strong, and only one strong
weak = side_from_strength(0.01, 0.1, 2.2)
assert abs(slope_numeric(weak, weak) - 1) < 1e-4
strong = side_from_strength(8.0, 0.2, 3.8)
assert 0 < slope_numeric(strong, strong) < 0.005
modest = side_from_strength(0.75, 0.1, 2.2)
excess = [1 / slope_numeric(side_from_strength(z, 0.2, 3.8), modest)
          - i0(strength(modest)) for z in (8.0, 16.0)]
assert 0 < excess[0] < 0.1 and 0.4 < excess[1] / excess[0] < 0.6


def sheet_strength(s, i):
    ds, di = s.g * s.lam, i.g * i.lam
    return K * ds * di / (ds + di) * (s.lam / s.eps + i.lam / i.eps)


# Two-sheet law: its error must be second order in the response
errors = []
for scale in (1.0, 0.5):
    s = Side(0.40 * scale, 0.20, 3.8)
    i = Side(0.80 * scale, 0.10, 2.2)
    errors.append(1 / slope_numeric(s, i) - 1 - sheet_strength(s, i))
assert 3.5 < errors[0] / errors[1] < 4.5

# Worked example: rough typical values, amorphous In-Ga-Zn oxide on SiO2
chi_s, gap_s, cnl_s = 4.2, 3.1, 3.0      # CNL heights are above the VBM
chi_i, gap_i, cnl_i = 0.9, 9.0, 4.5
opt_s, opt_i, lam_s, lam_i = 3.8, 2.2, 0.20, 0.10
stat_s, stat_i = 12.0, 3.9
coefficient = 0.1
phi_s, phi_i = chi_s + gap_s - cnl_s, chi_i + gap_i - cnl_i
mismatch = phi_s - phi_i


def metal_slope(eps, a=coefficient):
    return 1 / (1 + a * (eps - 1)**2)


def make_pair(a=coefficient, ls=lam_s, li=lam_i, es=opt_s, ei=opt_i):
    return (side_from_metal_slope(metal_slope(opt_s, a), ls, es),
            side_from_metal_slope(metal_slope(opt_i, a), li, ei))


def offset_from(slope):
    return chi_s - chi_i + (1 - slope) * (phi_i - phi_s)


s, i = make_pair()
S = slope_formula(s, i)
offset = offset_from(S)
valence = gap_i - gap_s - offset
cs, ci = stiffness(s), stiffness(i)
A = mismatch * S * cs / (cs + ci)
B = -mismatch * S * ci / (cs + ci)
moved = -ci * A / K
step, moved_numeric = poisson(s, i, mismatch)
offset_numeric = chi_s - chi_i + step
assert abs(offset_numeric - offset) < 1e-4
assert abs(moved_numeric / moved - 1) < 1e-4

# Greater permittivity at fixed response weakens pinning
S_double_eps = slope_numeric(s._replace(eps=2 * s.eps),
                             i._replace(eps=2 * i.eps))
assert S_double_eps > S + 0.01

# A fixed extra vacuum step is screened by S
extra = 0.3
offset_extra = chi_s - chi_i + extra + poisson(s, i, mismatch + extra)[0]
assert abs(offset_extra - offset - S * extra) < 1e-4

# Sizes of neglected effects
field = 0.1                                # V/nm in SiO2, positive gate
flux = -i.eps * field
field_shift = poisson(s, i, mismatch, flux)[0] - step
coarse = (poisson(s, i, mismatch, flux, 2500, 20)[0]
          - poisson(s, i, mismatch, 0, 2500, 20)[0])
assert abs(field_shift - coarse) < 1e-4
S_static = slope_formula(*make_pair(es=stat_s, ei=stat_i))
S_lam = [slope_formula(*make_pair(ls=lam_s * f, li=lam_i / f))
         for f in (0.5**0.5, 2**0.5)]
S_resp = [slope_formula(s._replace(g=s.g * f), i) for f in (0.5, 2)]
S_coef = [slope_formula(*make_pair(a=a)) for a in (0.05, 0.2)]
image_factor = (opt_s - opt_i) / (opt_s + opt_i)
image = np.sqrt(image_factor * K * field / (4 * np.pi * opt_i))
mass_i, mass_s, temperature, high_field = 0.5, 0.34, 300.0, 1.0


def tunnel_exponent(f):
    return (4 * np.sqrt(2 * mass_i * const.m_e) * (offset * const.e)**1.5
            / (3 * const.hbar * const.e * f * 1e9))


carriers = stat_i * field / K
fermi = (np.pi * const.hbar**2 * carriers * 1e18
         / (mass_s * const.m_e) / const.e)
kT = const.k * temperature / const.e
trap_move = 0.1
trap_charge = (s.g * s.lam + i.g * i.lam) * trap_move

print(f"Affinity, channel / SiO2: {chi_s:.1f} / {chi_i:.1f} eV")
print(f"Gap, channel / SiO2: {gap_s:.1f} / {gap_i:.1f} eV")
print(f"CNL above VBM, channel / SiO2: {cnl_s:.1f} / {cnl_i:.1f} eV")
print(f"CNL below vacuum, channel / SiO2: {phi_s:.2f} / {phi_i:.2f} eV")
print(f"Bare CNL mismatch M: {mismatch:.2f} eV")
print(f"Optical permittivity, channel / SiO2: {opt_s:.1f} / {opt_i:.1f}")
print(f"Decay length, channel / SiO2: {lam_s:.2f} / {lam_i:.2f} nm")
print(f"Empirical coefficient: {coefficient:.2f}")
print(f"Metal-contact S, channel / SiO2: {metal_slope(opt_s):.4f} / "
      f"{metal_slope(opt_i):.4f}")
print(f"z, channel / SiO2: {strength(s):.4f} / {strength(i):.4f}")
print(f"g, channel / SiO2: {s.g:.3f} / {i.g:.3f} 1/(eV nm^3)")
print(f"g*lam, channel / SiO2: {s.g*s.lam*PER_CM2:.3e} / "
      f"{i.g*i.lam*PER_CM2:.3e} 1/(eV cm^2)")
print(f"C (relative eps), channel / SiO2: {cs:.3f} / {ci:.3f} 1/nm")
print(f"Weight of channel / SiO2 in 1/S: {ci/(cs+ci):.4f} / "
      f"{cs/(cs+ci):.4f}")
print(f"Heterojunction S, formula: {S:.4f}")
print(f"Heterojunction S, Poisson solution: {slope_numeric(s, i):.4f}")
print(f"S from two-sheet law: {1/(1+sheet_strength(s, i)):.4f}")
print(f"Conduction offset, affinity rule: {offset_from(1):.3f} eV")
print(f"Conduction offset, CNLs aligned: {offset_from(0):.3f} eV")
print(f"Conduction offset, this theory: {offset:.3f} eV")
print(f"Conduction offset, Poisson solution: {offset_numeric:.3f} eV")
print(f"Valence offset, this theory: {valence:.3f} eV")
print(f"Offset range allowed by metal-contact S: "
      f"{offset_from(metal_slope(opt_i)):.3f} to "
      f"{offset_from(metal_slope(opt_s)):.3f} eV")
print(f"Far CNL minus E0, SiO2 A / channel B: {A:.3f} / {B:.3f} eV")
print(f"Interface CNL minus E0, SiO2 / channel: {A*i0(strength(i)):.3f} / "
      f"{B*i0(strength(s)):.3f} eV")
print(f"Electrons moved into SiO2: {moved*PER_CM2:.3e} 1/cm^2")
print(f"Transferred charge magnitude: {moved*1e20*const.e:.3f} uC/cm^2")
print(f"Dipole energy step: {step:.3f} eV")
print(f"Peak dipole field in SiO2: {abs(ci*A/i.eps)*10:.2f} MV/cm")
print(f"S with both permittivities doubled, g fixed: {S_double_eps:.4f}")
print(f"Extra dipole step / offset change: {extra:.2f} / "
      f"{offset_extra-offset:.3f} eV")
print(f"Gate field in SiO2: {field*10:.1f} MV/cm")
print(f"Offset shift by gate field: {field_shift*1000:.2f} meV")
print(f"Static permittivity, channel / SiO2: {stat_s:.1f} / {stat_i:.1f}")
print(f"Static permittivity, metal S fixed: S {S_static:.4f}, "
      f"offset {offset_from(S_static):.3f} eV")
print(f"Decay-length ratio lam_s/lam_i halved / doubled: offset "
      f"{offset_from(S_lam[0]):.3f} / {offset_from(S_lam[1]):.3f} eV")
print(f"Channel g halved / doubled: offset {offset_from(S_resp[0]):.3f} / "
      f"{offset_from(S_resp[1]):.3f} eV")
print(f"Empirical coefficient 0.05 / 0.20: offset "
      f"{offset_from(S_coef[0]):.3f} / {offset_from(S_coef[1]):.3f} eV")
print(f"Image-force barrier lowering at gate field: {image:.3f} eV")
print(f"Tunnelling mass in SiO2 / channel mass: {mass_i:.2f} / "
      f"{mass_s:.2f} m_e")
print(f"Fowler-Nordheim exponent at {field*10:.0f} / {high_field*10:.0f} "
      f"MV/cm: {tunnel_exponent(field):.1f} / "
      f"{tunnel_exponent(high_field):.1f}")
print(f"Gate-induced electrons: {carriers*PER_CM2:.3e} 1/cm^2")
print(f"Their 2D Fermi energy at zero temperature: {fermi*1000:.1f} meV")
print(f"kT at {temperature:.0f} K: {kT*1000:.2f} meV; "
      f"offset/kT: {offset/kT:.1f}")
print(f"Trap charge if g were real, Fermi level moved {trap_move:.1f} eV: "
      f"{trap_charge*PER_CM2:.3e} 1/cm^2")
print(f"Largest relative error of S in 12 random pairs: {worst:.1e}")
print("all tests passed")
```

It prints:

```
Affinity, channel / SiO2: 4.2 / 0.9 eV
Gap, channel / SiO2: 3.1 / 9.0 eV
CNL above VBM, channel / SiO2: 3.0 / 4.5 eV
CNL below vacuum, channel / SiO2: 4.30 / 5.40 eV
Bare CNL mismatch M: -1.10 eV
Optical permittivity, channel / SiO2: 3.8 / 2.2
Decay length, channel / SiO2: 0.20 / 0.10 nm
Empirical coefficient: 0.10
Metal-contact S, channel / SiO2: 0.5605 / 0.8741
z, channel / SiO2: 1.6309 / 0.7459
g, channel / SiO2: 3.491 / 1.691 1/(eV nm^3)
g*lam, channel / SiO2: 6.982e+13 / 1.691e+13 1/(eV cm^2)
C (relative eps), channel / SiO2: 17.327 / 3.278 1/nm
Weight of channel / SiO2 in 1/S: 0.1591 / 0.8409
Heterojunction S, formula: 0.8027
Heterojunction S, Poisson solution: 0.8027
S from two-sheet law: 0.8054
Conduction offset, affinity rule: 3.300 eV
Conduction offset, CNLs aligned: 4.400 eV
Conduction offset, this theory: 3.517 eV
Conduction offset, Poisson solution: 3.517 eV
Valence offset, this theory: 2.383 eV
Offset range allowed by metal-contact S: 3.438 to 3.783 eV
Far CNL minus E0, SiO2 A / channel B: -0.742 / 0.140 eV
Interface CNL minus E0, SiO2 / channel: -0.849 / 0.251 eV
Electrons moved into SiO2: 1.345e+13 1/cm^2
Transferred charge magnitude: 2.155 uC/cm^2
Dipole energy step: 0.217 eV
Peak dipole field in SiO2: 11.06 MV/cm
S with both permittivities doubled, g fixed: 0.8914
Extra dipole step / offset change: 0.30 / 0.241 eV
Gate field in SiO2: 1.0 MV/cm
Offset shift by gate field: 11.83 meV
Static permittivity, channel / SiO2: 12.0 / 3.9
Static permittivity, metal S fixed: S 0.8296, offset 3.487 eV
Decay-length ratio lam_s/lam_i halved / doubled: offset 3.483 / 3.566 eV
Channel g halved / doubled: offset 3.491 / 3.525 eV
Empirical coefficient 0.05 / 0.20: offset 3.422 / 3.657 eV
Image-force barrier lowering at gate field: 0.132 eV
Tunnelling mass in SiO2 / channel mass: 0.50 / 0.34 m_e
Fowler-Nordheim exponent at 1 / 10 MV/cm: 318.6 / 31.9
Gate-induced electrons: 2.155e+12 1/cm^2
Their 2D Fermi energy at zero temperature: 15.2 meV
kT at 300 K: 25.85 meV; offset/kT: 136.0
Trap charge if g were real, Fermi level moved 0.1 eV: 8.673e+12 1/cm^2
Largest relative error of S in 12 random pairs: 1.0e-05
all tests passed
```
